\section*{Two-level Bethe–Salpeter singlet energy and the Tamm–Dancoff error for defects}

\section{Definitions and conventions}

A point defect has a closed-shell ground state with one localized orbital $v$ holding two electrons and one localized orbital $c$ that is empty. Both orbitals are real and orthonormal. Their quasiparticle energies differ by the gap $D=\varepsilon_c-\varepsilon_v>0$. We set $\hbar=1$, so frequencies are energies, and write
\begin{equation}
(pq|f|rs)=\int\! d^3r\,d^3r'\,\phi_p(\mathbf r)\phi_q(\mathbf r)\,f(\mathbf r,\mathbf r')\,\phi_r(\mathbf r')\phi_s(\mathbf r').
\label{eq:int}
\end{equation}
Three integrals are needed:
\begin{equation}
K=(vc|u|vc),\qquad W_d=(vv|W|cc),\qquad W_x=(vc|W|vc).
\label{eq:KWW}
\end{equation}
$W$ is the statically screened interaction. The interaction $u$ acts between density changes. It is the bare Coulomb interaction $v_C$ if every transition of the crystal is kept, and a host-screened one if the host transitions have been eliminated, as shown in Section~\ref{sec:fold}.

The Tamm--Dancoff approximation (TDA) drops the coupling between excitation and de-excitation. Its error is measured here relative to the full static Bethe--Salpeter energy with the same $D$, $u$ and $W$, not relative to experiment. With a host-screened $u$ the approximation is applied to the defect transition alone, while the host response is kept in full; a TDA over all transitions of the crystal has a larger error (Section~\ref{sec:fold}).

\section{The two-level Bethe--Salpeter equation}

The Bethe--Salpeter equation for the pair propagator is $L=L_0+L_0\,\Xi\,L$. The kernel $\Xi$ is the derivative of the Hartree potential plus self-energy with respect to the Green function. We take the self-energy in the $GW$ form, neglect the change of $W$ with $G$, and take $W$ static. The kernel is then instantaneous, so $L_0$ enters through its equal-time part, which is the response of the one-particle density matrix $P$ of independent quasiparticles. This response follows from $i\,\dot P=[F,P]$, where $F$ is the effective one-particle Hamiltonian.

In the ground state $P_{vv}=1$ and $P_{cc}=0$ for each spin $\sigma$. Let $X_\sigma=\delta P_{cv}^\sigma$ and $Y_\sigma=\delta P_{vc}^\sigma$ vary as $e^{-i\omega t}$. Changes of $P_{vv}$ and $P_{cc}$ are of second order, because $P^2=P$. The first-order parts of the commutator give
\begin{align}
\omega X_\sigma&=(\varepsilon_c-\varepsilon_v)X_\sigma+\delta F_{cv}^\sigma(P_{vv}-P_{cc})=DX_\sigma+\delta F_{cv}^\sigma,\label{eq:X}\\
\omega Y_\sigma&=(\varepsilon_v-\varepsilon_c)Y_\sigma+\delta F_{vc}^\sigma(P_{cc}-P_{vv})=-DY_\sigma-\delta F_{vc}^\sigma.\label{eq:Y}
\end{align}
Hence $L_0$ has the elements $1/(\omega-D)$ and $-1/(\omega+D)$, with poles at $\pm D$.

The kernel supplies $\delta F$. The Hartree part responds to the density change of both spins. The screened-exchange part, $-\sum_{rs}(pr|W|sq)\,\delta P_{rs}^\sigma$, responds to the same spin alone. For $pq=cv$, the term $rs=cv$ gives $(cc|W|vv)=W_d$, and $rs=vc$ gives $(cv|W|cv)=W_x$. Thus
\begin{equation}
\delta F_{cv}^\sigma=K\sum_\tau(X_\tau+Y_\tau)-W_dX_\sigma-W_xY_\sigma,
\label{eq:F}
\end{equation}
and $\delta F_{vc}^\sigma$ follows by exchanging $X$ and $Y$.

For the singlet, $X_\uparrow=X_\downarrow=X$ and $Y_\uparrow=Y_\downarrow=Y$, so the spin sum doubles $K$. Inserting \eqref{eq:F} into \eqref{eq:X} and \eqref{eq:Y}, and calling the resonance energy $\Omega$, we obtain
\begin{align}
\Omega X&=AX+BY,\qquad \Omega Y=-BX-AY,\label{eq:XY}\\
A&=D+2K-W_d,\qquad B=2K-W_x.\label{eq:AB}
\end{align}
For the triplet, $X_\uparrow=-X_\downarrow$ and the Hartree term cancels, leaving $A_T=D-W_d$ and $B_T=-W_x$.

The sum and the difference of the two equations \eqref{eq:XY} are
\begin{align}
\Omega(X+Y)&=(A-B)(X-Y),\label{eq:sum}\\
\Omega(X-Y)&=(A+B)(X+Y).\label{eq:diff}
\end{align}
Multiplying \eqref{eq:sum} by $\Omega$ and using \eqref{eq:diff} gives $\Omega^2=(A-B)(A+B)$. The positive root is the excitation energy:
\begin{equation}
\boxed{\;\Omega=\sqrt{A^2-B^2}=\sqrt{(D-W_d+W_x)(D+4K-W_d-W_x)}\;}
\label{eq:omega}
\end{equation}

The repulsion $2K$ raises the singlet and the electron--hole attraction $W_d$ lowers it. A stable ground state requires $A>|B|$ and, for the triplet, $A_T>|B_T|$. At $A=|B|$ the energy vanishes, and for $|A|<|B|$ it is imaginary (for $A<-|B|$ it is real again, but the stability condition is still violated): the assumed closed-shell state is then not a stable starting point, and the formula has no meaning as an excitation energy.

\section{The Tamm--Dancoff error}

Setting $Y=0$ in the first of \eqref{eq:XY} gives $\Omega_{\rm TDA}=A$. Multiplying and dividing the difference by $A+\Omega$ and using $A^2-\Omega^2=B^2$,
\begin{equation}
A-\Omega=\frac{(A-\Omega)(A+\Omega)}{A+\Omega}=\frac{B^2}{A+\Omega}\ge 0 .
\label{eq:exacterr}
\end{equation}
The TDA therefore never lies below the full two-level energy in the stable regime. For $|B|\ll A$, the expansion $\sqrt{1-x^2}=1-x^2/2-x^4/8-\dots$ with $x=B/A$ gives
\begin{equation}
\boxed{\;A-\Omega=\frac{B^2}{2A}+\frac{B^4}{8A^3}+O\!\left(\frac{B^6}{A^5}\right)\;}
\label{eq:leading}
\end{equation}
Since $0<\Omega\le A$, \eqref{eq:exacterr} also gives the bounds $B^2/(2A)\le A-\Omega\le B^2/A$. The leading term is thus a lower bound. In the opposite limit, $|B|\to A$, the energy $\Omega$ goes to zero and the error tends to $A$, twice the leading estimate.

The second of \eqref{eq:XY} gives $Y/X=-B/(A+\Omega)$. The de-excitation amplitude is of first order in $B/A$, while the energy error is of second order. If all interactions are small compared with the gap, $A$ may be replaced by $D$ and the error becomes $B^2/(2D)$ at lowest order.

\section{Removing the host transitions}
\label{sec:fold}

A defect sits in a polarizable crystal. Let the host have transitions $h$ of energy $E_h$, coupled to the defect transition and to each other through density changes. Ladder coupling through $W$ between defect and host is dropped. Let $K_b=(vc|v_C|vc)$ be the bare exchange integral, $g_h$ the bare Coulomb element between the densities of the defect transition and transition $h$, and $v_{hh'}$ the element between two host transitions.

For several transitions, \eqref{eq:sum} and \eqref{eq:diff} hold with matrices $A$ and $B$. Writing $Z=X+Y$ and eliminating $X-Y$ gives
\begin{equation}
(A+B)Z=\Omega^2(A-B)^{-1}Z .
\label{eq:Z}
\end{equation}
Each density coupling appears as twice the Coulomb element in both $A$ and $B$, hence four times in $A+B$ and not at all in $A-B$. With $E$ the diagonal matrix of the $E_h$ and $M=E+4v$ the host block of $A+B$, the host rows of \eqref{eq:Z} read
\begin{equation}
4g\,Z_d+(M-\Omega^2E^{-1})Z_h=0 .
\label{eq:hostrow}
\end{equation}
Solving for $Z_h$ and inserting it in the defect row replaces $4K_b$ by $4K_b-16\,g^T(M-\Omega^2E^{-1})^{-1}g$. For host energies far above $\Omega$ the frequency term may be dropped, and
\begin{equation}
K=K_b-4\,g^TM^{-1}g .
\label{eq:Kfold}
\end{equation}

This is the bare interaction screened by the host in the random-phase approximation. By \eqref{eq:X} and \eqref{eq:Y} at $\omega=0$, a static field $\delta F$ on transition $h$ gives $X=Y=-\delta F/E_h$ for each spin, so the density response is $-4/E_h$. The screened element $w$ between host and defect obeys $w=g-4vE^{-1}w$, so $ME^{-1}w=g$. The screened exchange integral is $K_b-4g^TE^{-1}w$, which equals \eqref{eq:Kfold}.

A two-level model of a defect in a solid must therefore use host-screened exchange. This folding keeps the de-excitations of the host. If the TDA is applied to the host transitions as well, the host block of $A$ is $E+2v$, the coupling is $2g$, and $K$ becomes $K_b-2g^T(E+2v-\Omega)^{-1}g$. For one mode the static screening is then $4g^2/(M+E)$ in place of $4g^2/M$. The exchange is screened less, and this adds to the TDA error a part that \eqref{eq:leading} with the folded $K$ does not contain. The neglected terms are of relative order $(\Omega/E_h)^2$. In a numerical diagonalization with six host transitions, doubling all host energies at fixed static screening reduced the error of the folded energy by a factor 4.00, as this order requires.

\section{What the lost coupling represents}

Take the host-screened static interaction as the interaction of a closed two-orbital Hamiltonian, with $v$ and $c$ of opposite parity. Then $W_x=K$ and $B=K$. Let $h_v,h_c$ be the one-electron energies, $J_{vv}=(vv|W|vv)$ and $J_{cc}=(cc|W|cc)$. The mean-field levels are $\varepsilon_v^0=h_v+J_{vv}$ and $\varepsilon_c^0=h_c+2W_d-K$, with gap $D_0$. Relative to the configuration $v^2$, of energy $2h_v+J_{vv}$, the open-shell singlet and the configuration $c^2$ lie at
\begin{align}
E_S&=h_c-h_v+W_d+K-J_{vv}=D_0+2K-W_d,\label{eq:ES}\\
E_D&=2(h_c-h_v)+J_{cc}-J_{vv}\nonumber\\
&=2D_0+J_{vv}+J_{cc}-4W_d+2K .\label{eq:ED}
\end{align}
Parity forbids mixing of the open-shell singlet with the other two. The configurations $v^2$ and $c^2$ mix through the element $K$, which lowers the ground state by
\begin{equation}
|E_c|=\tfrac12\Big(\sqrt{E_D^2+4K^2}-E_D\Big)\simeq\frac{K^2}{E_D}.
\label{eq:Ec}
\end{equation}

The lowest one- and three-electron states, $v$ and $v^2c$, are single configurations by parity. The quasiparticle gap is the sum of their energies minus twice the two-electron ground-state energy, so $D=D_0+2|E_c|$. The excitation energy is $E_S+|E_c|$, and with \eqref{eq:ES}
\begin{equation}
\Omega_{\rm exact}=D_0+2K-W_d+|E_c|=A-|E_c| .
\label{eq:exact}
\end{equation}

When expressed through the true quasiparticle gap, the TDA thus misses the ground-state pair correlation energy. The Bethe--Salpeter correction $K^2/(2A)$ has the same sign and numerator as $K^2/E_D$. The denominators differ, so it is an estimate of $|E_c|$ and not equal to it.

\section{Integrals for a model defect}

In atomic units let $\phi_v\propto e^{-\alpha r^2}$ and $\phi_c=2\sqrt\alpha\,z\,\phi_v$. The mean square radius of $\phi_v$ is $3/(4\alpha)$. A simple screened interaction that is bare at short range and reduced by the electronic dielectric constant $\epsilon$ at long range is
\begin{equation}
W(r)=\frac1r\left[\frac1\epsilon+\Big(1-\frac1\epsilon\Big){\rm erfc}(\mu r)\right]
=\frac1r-\Big(1-\frac1\epsilon\Big)\frac{{\rm erf}(\mu r)}{r}.
\label{eq:W}
\end{equation}
Since ${\rm erf}(\mu r)/r$ is the potential of a unit Gaussian charge, its Fourier transform is $(4\pi/q^2)e^{-q^2/4\mu^2}$. The transforms of $\phi_v^2$, $\phi_c^2$ and $\phi_v\phi_c$ are $e^{-q^2/8\alpha}$ times $1$, $1-q_z^2/4\alpha$ and, up to a phase, $q_z/(2\sqrt\alpha)$. All integrals then contain $e^{-q^2/4\beta}$, with $\beta=\alpha$ for the bare part and $\beta=\alpha\mu^2/(\alpha+\mu^2)$ for the erf part.

The angular average of $q_z^2$ is $q^2/3$, and the measure $d^3q\,4\pi/[(2\pi)^3q^2]$ becomes $(2/\pi)\,dq$. With $\int_0^\infty e^{-q^2/4\beta}dq=\sqrt{\pi\beta}$ and $\int_0^\infty q^2e^{-q^2/4\beta}dq=2\sqrt\pi\,\beta^{3/2}$,
\begin{equation}
(vv|cc)_\beta=2\sqrt{\frac\beta\pi}\Big(1-\frac{\beta}{6\alpha}\Big),\qquad
(vc|vc)_\beta=2\sqrt{\frac\beta\pi}\,\frac{\beta}{6\alpha}.
\label{eq:gauss}
\end{equation}
Each screened integral is the value at $\beta=\alpha$ minus $(1-1/\epsilon)$ times the value at the second $\beta$.

\section{Worked example}

The parameters are rough round values in the regime of a deep defect in SiC: $D=2.0$ eV, rms radius 0.20 nm for $\phi_v$, $\epsilon=6.6$ and $\mu=13$ nm$^{-1}$. They give $\alpha=0.0525$ bohr$^{-2}$ and $\beta/\alpha=0.900$ for the erf part. The bare exchange integral is 1.173 eV, so
\begin{equation}
K=1.173\,\big[1-0.8485\times0.900^{3/2}\big]\ \text{eV}=0.323\ \text{eV}.
\end{equation}
The bare direct integral, 5.863 eV, is reduced in the same way to $W_d=1.049$ eV. Dividing the bare exchange by $\epsilon$ would give 0.178 eV; the larger value reflects the weaker screening at short range in \eqref{eq:W}. With $W_x=K$,
\begin{align}
A&=2.000+2(0.3229)-1.0490=1.597\ \text{eV},\qquad B=0.323\ \text{eV},\\
\Omega&=\sqrt{1.5968^2-0.3229^2}=1.564\ \text{eV},\\
A-\Omega&=0.0330\ \text{eV},\qquad \frac{B^2}{2A}=0.0327\ \text{eV}.
\end{align}
The next term of \eqref{eq:leading}, 0.0003 eV, accounts for the difference. The two-level TDA error is 2\% of $\Omega$. It depends on the rough value of $\mu$: 0.060 eV at 9 nm$^{-1}$ and 0.023 eV at 17 nm$^{-1}$. It is not the error of a TDA over all transitions. For one host mode with $ME=(22\ \text{eV})^2$ and the same static $K$, that error is 0.30, 0.18 and 0.12 eV for $M/E=3.7$, 6.6 and 10.

The triplet has the same $|B|$ but a smaller $A_T=0.951$ eV. Its full energy is 0.894 eV and its TDA error 0.057 eV, larger than for the singlet.

At fixed $D$, $\epsilon$ and $\mu$, the singlet error falls from 0.101 eV at a radius of 0.15 nm to 0.015 eV at 0.25 nm. Over this range $B$ falls from 0.551 to 0.220 eV, which reduces $B^2$ by a factor 6.3, while $A$ rises by 6\%. The trend therefore comes mainly from the exchange integral. At 0.15 nm, however, $A_T=0.444$ eV is smaller than $|B_T|=0.551$ eV, so the triplet stability condition fails. The singlet value there is a formal one, outside the range where the static equation has a stable starting point.

\section{Size of the neglected effects}

\paragraph{Bare exchange.} Using $K_b$ in place of $K$, with the host transitions simply omitted, gives $A=3.30$, $B=2.02$ and $\Omega=2.60$ eV. The apparent TDA error is 0.69 eV, about twenty times the two-level value with host screening. The leading term, 0.62 eV, is then visibly too small.

\paragraph{Screening by the defect itself.} If $W$ also contains the static response $-4/D$ of the defect transition, then $W_x=K-(4K/D)W_x$, or
\begin{equation}
W_x=\frac{K}{1+4K/D}=\frac{0.323}{1.646}\ \text{eV}=0.196\ \text{eV}.
\end{equation}
$W_d$ is unchanged because, by parity, the densities $\phi_v^2$ and $\phi_c^2$ do not couple to this transition. Now $B=0.450$ eV, $\Omega=1.532$ eV and the TDA error is 0.065 eV. The error thus doubles with the choice of $W$, although $\Omega$ moves by 0.03 eV.

\paragraph{Exact two-orbital result.} Diagonalization of the Hamiltonian of Section 5 at $D=2.0$ eV gives 1.560 eV and $|E_c|=0.037$ eV. In this model the full equation with host-screened $W$ is 0.004 eV too high, and the TDA 0.037 eV too high. The self-screened variant is 0.027 eV too low. The exact triplet lies at $A_T-|E_c|=0.914$ eV, so the TDA is again 0.037 eV too high, while the full equation is 0.019 eV too low. The close agreement for the singlet belongs to this radius; at 0.15 nm the full equation is 0.035 eV too high.

\paragraph{Frequency-dependent screening.} For one host mode, $M-\Omega^2/E=M(1-\Omega^2/\omega_h^2)$ with $\omega_h^2=ME$. At a rough SiC plasmon energy $\omega_h=22$ eV, this lowers $\Omega$ by 0.007 eV through the exchange term. This counts the exchange term alone. The same mode also makes $W_x$ and the levels frequency dependent, with effects of similar size that can cancel it, so 0.007 eV is an order of magnitude and not the net shift. The value holds for a single mode at that energy; host transitions only a few eV above $\Omega$ would make the shift larger.

For the direct term, let the electron and the hole couple to a boson of energy $\omega_h$ with strengths $g_c$ and $-g_v$, without changing orbital. Completing the square gives the shifts $-g_c^2/\omega_h$, $-g_v^2/\omega_h$ and, for the pair, $-(g_c-g_v)^2/\omega_h$. The interaction part is the pair shift minus the other two, $2g_cg_v/\omega_h$, which is the static value. A single-ladder estimate replaces $\omega_h$ by $\omega_h+D-\Omega$, the energy of a free pair plus a boson above the bound pair, and would raise $W_d$, and so lower $A$, by 0.094 eV. In this boson model that shift is spurious. Couplings that change the orbital are not covered by the argument.

\paragraph{Lattice.} With a rough Huang--Rhys factor $S=3$ and one phonon of energy $\omega_p=0.04$ eV, the excited state relaxes by $S\omega_p=0.12$ eV, which puts the zero-phonon line near 1.44 eV. The vertical energy fluctuates as $\sqrt S\,\omega_p(b+b^\dagger)$, with thermal variance $S\omega_p^2\coth(\omega_p/2k_BT)$. At 300 K a Gaussian of this variance has a full width at half maximum of 0.20 eV, six times the two-level TDA error.

\paragraph{Relation to real SiC defects.} The gap of 2.0 eV fits inside the band gap of common SiC polytypes, and the resulting energy is of the order of the near-infrared lines of known SiC centres, roughly 1.1 to 1.4 eV. This follows from the chosen $D$ and is no prediction. The divacancy and the negative silicon vacancy have open-shell ground states, so \eqref{eq:omega} does not apply to them without change. For a closed-shell centre, the assumption with the largest effect among those sized here is the treatment of exchange: omitting host screening moves $\Omega$ by 1.0 eV. Lattice relaxation moves the line by about 0.1 eV. An error of 0.1 eV in the gap at fixed integrals shifts $A$ by the same amount, more than the two-level TDA error but less than the 0.12 to 0.30 eV found in the one-mode model when the TDA is applied to the host transitions as well. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough, SiC-like)
quasiparticle gap D: 2.00 eV
rms radius of s orbital: 0.20 nm
electronic dielectric constant: 6.6
screening parameter mu: 13.0 nm^-1
host plasmon energy: 22.0 eV
INTEGRALS
Gaussian exponent alpha: 0.05251 bohr^-2
bare direct (vv|cc): 5.8631 eV
bare exchange (vc|vc): 1.1726 eV
screened direct Wd: 1.0490 eV
screened exchange K = Wx: 0.3229 eV
screened (vv|vv): 1.3719 eV
screened (cc|cc): 1.0931 eV
TWO-LEVEL BSE
A = TDA singlet energy: 1.5968 eV
B: 0.3229 eV
full singlet energy Omega: 1.5638 eV
TDA error A - Omega: 0.0330 eV
leading estimate B^2/(2A): 0.0327 eV
next term B^4/(8A^3): 0.00033 eV
full triplet energy: 0.8945 eV
TREND WITH RADIUS (same gap)
r=0.15 nm: B=0.5508, Omega=1.4445, TDA error=0.1015 eV
r=0.20 nm: B=0.3229, Omega=1.5638, TDA error=0.0330 eV
r=0.25 nm: B=0.2200, Omega=1.6313, TDA error=0.0148 eV
EFFECTS LEFT OUT
bare exchange: A: 3.2962 eV
bare exchange: B: 2.0223 eV
bare exchange: Omega: 2.6029 eV
bare exchange: TDA error: 0.6933 eV
self-screened Wx: 0.1962 eV
self-screened: B: 0.4496 eV
self-screened: Omega: 1.5322 eV
self-screened: TDA error: 0.0646 eV
dynamic exchange screening shift: -0.0070 eV
single-ladder dynamic direct shift: -0.0936 eV
boson model: exact minus static: -0.000000 eV
folding error ratio, host energy doubled: 4.00
exact two-orbital: mean-field gap: 1.9256 eV
exact two-orbital: singlet energy: 1.5596 eV
exact two-orbital: |Ec| = A - exact: 0.0372 eV
Huang-Rhys factor: 3.0
phonon energy: 0.040 eV
temperature: 300 K
lattice relaxation energy: 0.120 eV
thermal line width (FWHM): 0.203 eV
\end{verbatim}
